# Electronic Thermal Conductivity of Copper from the Sommerfeld Lorenz Number: verification in Python

```python
"""
Result under test: kappa_e = L0 * sigma * T, L0 = (pi^2/3) (kB/e)^2,
for a degenerate metal with elastic scattering and zero electric current.
kappa_e: electronic thermal conductivity, sigma: electrical conductivity,
T: temperature, L0: Sommerfeld Lorenz number.
Further checks size the finite-temperature correction and the effect of
inelastic electron-phonon scattering, for rough copper parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

kB, e, hbar, m_e = const.k, const.e, const.hbar, const.m_e
pi = np.pi

# ---- thermal integral: quadrature against the closed form
thermal_integral = quad(lambda x: x**2 / (4 * np.cosh(x / 2)**2), -60, 60,
                        points=[0], limit=200)[0]
assert abs(thermal_integral - pi**2 / 3) < 1e-8


# ---- currents from a displaced distribution in velocity space
def kinetic_lorenz(temp, tau_power):
    """Units m = kB = e = mu = 1; relaxation time = energy**tau_power.
    Returns Lorenz ratio L/L0 and the conductivity, both at first order
    in the field and the temperature gradient, by central differences."""
    lo, hi = np.sqrt(2 * (1 - 30 * temp)), np.sqrt(2 * (1 + 30 * temp))
    node, weight = np.polynomial.legendre.leggauss(400)
    speed = (0.5 * (hi - lo) * node + 0.5 * (hi + lo))[:, None]
    w_speed = (0.5 * (hi - lo) * weight)[:, None]
    cosine, w_cos = np.polynomial.legendre.leggauss(12)
    vz = speed * cosine
    energy = speed**2 / 2
    tau = energy**tau_power
    measure = 2 * pi * speed**2 * w_speed * w_cos

    def currents(field, gradient):
        # force is -field; occupation is that of the upstream point
        old_energy = energy + vz * field * tau + (field * tau)**2 / 2
        old_temp = temp - gradient * vz * tau
        occupation = 1 / (np.exp((old_energy - 1) / old_temp) + 1)
        charge = -np.sum(measure * vz * occupation)
        heat = np.sum(measure * (energy - 1) * vz * occupation)
        return np.array([charge, heat])

    step = 1e-5
    by_field = (currents(step, 0) - currents(-step, 0)) / (2 * step)
    by_grad = (currents(0, step) - currents(0, -step)) / (2 * step)
    sigma_model = by_field[0]
    open_field = -by_grad[0] / sigma_model      # field that stops the current
    kappa_model = -(by_grad[1] + by_field[1] * open_field)
    return kappa_model / (sigma_model * temp) / (pi**2 / 3), sigma_model


def sommerfeld_shift(t, s):
    """Leading relative change of L for conductivity function energy**s."""
    return t**2 * (8 * pi**2 * s * (s - 1) / 15 - pi**2 * s**2 / 3)


t_test = 0.02
kinetic_rows = []
for power in (0.0, -0.5, 1.0):
    ratio, sigma_model = kinetic_lorenz(t_test, power)
    predicted = 1 + sommerfeld_shift(t_test, 1.5 + power)
    # neglected terms are of fourth order in t_test
    assert abs(ratio - predicted) < 5e-5
    kinetic_rows.append((power, ratio, predicted))
    if power == 0.0:
        # density by direct integration over all speeds
        density = quad(lambda v: 4 * pi * v**2 /
                       (np.exp((v**2 / 2 - 1) / t_test) + 1), 0, 2.0,
                       points=[2**0.5], limit=300)[0]
        assert abs(sigma_model / density - 1) < 1e-5


# ---- linearised Boltzmann equation with phonon energy exchange
def phonon_transport(z_max, g, steps, isotropic=False):
    """z_max = Debye temperature / T; 1 - cos(angle) = g (z/z_max)^2.
    Returns L/L0 and the charge response; conductivity scales as
    this response divided by T^3."""
    h = z_max / steps
    half = int(16 / h)
    x = h * np.arange(-half, half + 1)
    index = np.arange(x.size)
    jump = index[None, :] - index[:, None]
    z = h * jump
    near = (np.abs(jump) <= steps) & (jump != 0)
    rate = np.zeros(z.shape)
    rate[near] = z[near]**2 / np.abs(np.expm1(z[near]))
    rate[np.abs(jump) == steps] *= 0.5          # trapezoid end points
    filled, empty = 1 / (1 + np.exp(x)), 1 / (1 + np.exp(-x))
    flow = filled[:, None] * empty[None, :] * rate * h
    cos_angle = 0.0 if isotropic else 1 - g * (z / z_max)**2
    matrix = np.diag(flow.sum(axis=1)) - flow * cos_angle
    w = filled * empty
    phi = np.linalg.solve(matrix, np.column_stack([w, w * x]))
    charge = h * np.sum(w * phi[:, 0])
    heat = h * np.sum(w * x * phi[:, 1])
    return heat / charge / (pi**2 / 3), charge


# weak exchange: vertical scattering gives L0/L - 1 = 3 z^2/(2 pi^2 g);
# terms smaller by a factor of order g/9 and higher orders are left out
z_weak, g_weak = 0.2, 0.2
deficit_numeric = 1 / phonon_transport(z_weak, g_weak, 10)[0] - 1
deficit_formula = 3 * z_weak**2 / (2 * pi**2 * g_weak)
assert abs(deficit_numeric / deficit_formula - 1) < 0.10

# ---- worked example: copper
sigma, T = 5.96e7, 300.0
L0 = pi**2 / 3 * (kB / e)**2
kappa = L0 * sigma * T
L0_rounded = round(L0 * 1e8, 2) * 1e-8
kappa_rounded = L0_rounded * sigma * T
half_digit = L0 * 0.005e7 * T
assert round(kappa) == 437 and round(kappa_rounded) == 436

# rough inputs, used only to size neglected effects
n_el, debye_T, v_ph, mfp_ph = 8.5e28, 340.0, 3.0e3, 3.0e-9
k_F = (3 * pi**2 * n_el)**(1 / 3)
q_D = (6 * pi**2 * n_el)**(1 / 3)               # one atom per electron
E_F = (hbar * k_F)**2 / (2 * m_e)
v_F = hbar * k_F / m_e
tau_el = sigma * m_e / (n_el * e**2)
mfp_el = v_F * tau_el
shift = sommerfeld_shift(kB * T / E_F, 1.5)
g_cu = q_D**2 / (2 * k_F**2)
ratio_normal, charge_300 = phonon_transport(debye_T / T, g_cu, 20)
ratio_fine = phonon_transport(debye_T / T, g_cu, 40)[0]
ratio_iso = phonon_transport(debye_T / T, g_cu, 20, isotropic=True)[0]
assert abs(ratio_fine - ratio_normal) < 2e-3
assert ratio_normal < ratio_iso < 1

T_ref = 293.15
charge_ref = phonon_transport(debye_T / T_ref, g_cu, 20)[1]
rho_ratio = (charge_ref / T_ref**3) / (charge_300 / T**3)
slope = np.log(rho_ratio) / np.log(T / T_ref)
assert 1.0 < slope < 1.2                       # close to linear in T
sigma_300 = sigma / rho_ratio
kappa_300 = L0 * sigma_300 * T
kappa_lattice = 3 * n_el * kB * v_ph * mfp_ph / 3

print(f"thermal integral, quadrature: {thermal_integral:.6f}")
print(f"pi^2/3: {pi**2 / 3:.6f}")
print(f"kB/e: {kB / e * 1e6:.3f} uV/K")
print(f"Lorenz number L0: {L0:.4e} W Ohm/K^2")
print(f"input conductivity: {sigma:.3e} S/m")
print(f"input temperature: {T:.0f} K")
print(f"product sigma*T: {sigma * T:.4e} S K/m")
print(f"kappa_e, unrounded L0: {kappa:.1f} W/(m K)")
print(f"L0 rounded first: {L0_rounded:.2e} W Ohm/K^2")
print(f"kappa_e, rounded L0: {kappa_rounded:.1f} W/(m K)")
print(f"half last digit of sigma gives: {half_digit:.2f} W/(m K)")
print(f"velocity-space test at kB*T/mu: {t_test:.2f}")
for power, ratio, predicted in kinetic_rows:
    print(f"tau~energy^{power:+.1f}: L/L0 {ratio:.5f}, "
          f"expansion {predicted:.5f}")
print(f"weak-exchange test: z_D {z_weak:.1f}, g {g_weak:.1f}")
print(f"L0/L-1 numeric: {deficit_numeric:.4f}")
print(f"L0/L-1 leading formula: {deficit_formula:.4f}")
print(f"rough electron density: {n_el:.1e} 1/m^3")
print(f"Fermi energy: {E_F / e:.2f} eV")
print(f"thermal energy kB*T: {kB * T / e * 1e3:.2f} meV")
print(f"kB*T/E_F: {kB * T / E_F:.5f}")
print(f"Sommerfeld shift of L/L0, free electrons with constant tau: {shift:.1e}")
print(f"Fermi speed: {v_F:.2e} m/s")
print(f"relaxation time: {tau_el * 1e15:.1f} fs")
print(f"electron mean free path: {mfp_el * 1e9:.1f} nm")
print(f"rough Debye temperature: {debye_T:.0f} K")
print(f"z_D = Debye temperature/T: {debye_T / T:.3f}")
print(f"angle parameter g: {g_cu:.3f}")
print(f"L/L0, normal phonon scattering: {ratio_normal:.3f}")
print(f"same on finer grid: {ratio_fine:.3f}")
print(f"L/L0, isotropic phonon scattering: {ratio_iso:.3f}")
print(f"kappa_e, normal model: {kappa * ratio_normal:.0f} W/(m K)")
print(f"kappa_e, isotropic model: {kappa * ratio_iso:.0f} W/(m K)")
print(f"reference temperature: {T_ref:.2f} K")
print(f"model exponent dln(rho)/dln(T): {slope:.3f}")
print(f"sigma at 300 K if input is at 20 C: {sigma_300:.3e} S/m")
print(f"kappa_e with that sigma, L = L0: {kappa_300:.0f} W/(m K)")
print(f"rough phonon speed: {v_ph:.0f} m/s")
print(f"rough phonon mean free path: {mfp_ph * 1e9:.0f} nm")
print(f"lattice heat capacity: {3 * n_el * kB:.2e} J/(m^3 K)")
print(f"rough lattice conductivity: {kappa_lattice:.0f} W/(m K)")
print("checks complete")
```

Printed output:

```
thermal integral, quadrature: 3.289868
pi^2/3: 3.289868
kB/e: 86.173 uV/K
Lorenz number L0: 2.4430e-08 W Ohm/K^2
input conductivity: 5.960e+07 S/m
input temperature: 300 K
product sigma*T: 1.7880e+10 S K/m
kappa_e, unrounded L0: 436.8 W/(m K)
L0 rounded first: 2.44e-08 W Ohm/K^2
kappa_e, rounded L0: 436.3 W/(m K)
half last digit of sigma gives: 0.37 W/(m K)
velocity-space test at kB*T/mu: 0.02
tau~energy^+0.0: L/L0 0.99862, expansion 0.99862
tau~energy^-0.5: L/L0 0.99868, expansion 0.99868
tau~energy^+1.0: L/L0 0.99968, expansion 0.99967
weak-exchange test: z_D 0.2, g 0.2
L0/L-1 numeric: 0.0290
L0/L-1 leading formula: 0.0304
rough electron density: 8.5e+28 1/m^3
Fermi energy: 7.05 eV
thermal energy kB*T: 25.85 meV
kB*T/E_F: 0.00367
Sommerfeld shift of L/L0, free electrons with constant tau: -4.6e-05
Fermi speed: 1.57e+06 m/s
relaxation time: 24.9 fs
electron mean free path: 39.2 nm
rough Debye temperature: 340 K
z_D = Debye temperature/T: 1.133
angle parameter g: 0.794
L/L0, normal phonon scattering: 0.829
same on finer grid: 0.829
L/L0, isotropic phonon scattering: 0.939
kappa_e, normal model: 362 W/(m K)
kappa_e, isotropic model: 410 W/(m K)
reference temperature: 293.15 K
model exponent dln(rho)/dln(T): 1.153
sigma at 300 K if input is at 20 C: 5.803e+07 S/m
kappa_e with that sigma, L = L0: 425 W/(m K)
rough phonon speed: 3000 m/s
rough phonon mean free path: 3 nm
lattice heat capacity: 3.52e+06 J/(m^3 K)
rough lattice conductivity: 11 W/(m K)
checks complete
```
